# Why reciprocal neutral-impurity and alloy mobilities do not add exactly: a program that tests the result

```python
# Result under test: in a nondegenerate band, neutral-impurity scattering (rate
# independent of energy) and alloy scattering (rate ~ sqrt(E)) give a mobility
# BELOW the value from adding reciprocal mobilities (Matthiessen's rule).
# Symbols: u = sqrt(E/kT); r = tau_N/tau_A at E = kT; rho = mu_N/mu_A;
# excess = mu_Matthiessen/mu_true - 1. Internal units: atomic units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import dawsn, expi

pi = np.pi
rng = np.random.default_rng(7)
bohr_m = sc.physical_constants['Bohr radius'][0]
hartree_eV = sc.physical_constants['Hartree energy in eV'][0]
bohr_A = bohr_m * 1e10
per_cm3 = (bohr_m * 100)**3                  # cm^-3 -> bohr^-3
mob_unit = bohr_m**2 * sc.e / sc.hbar * 1e4  # atomic unit -> cm2/Vs
kB_eV = sc.k / sc.e

# Thermal transport average on Gauss-Legendre nodes
nodes, wts = np.polynomial.legendre.leggauss(500)
u = 4 * (nodes + 1)
weight = 4 * wts * 8 / (3 * np.sqrt(pi)) * u**4 * np.exp(-u**2)


def avg(f):
    return np.sum(weight * f)


def excess(*rates):
    rule = 1 / sum(1 / avg(1 / rate) for rate in rates)
    return rule / avg(1 / sum(rates)) - 1


def closed_ratio(r):
    """mu/mu_N in closed form."""
    b = 1 / r
    G = np.sqrt(pi) * dawsn(b) - 0.5 * np.exp(-b*b) * expi(b*b)
    J = 0.5 - b*np.sqrt(pi)/4 + b*b/2 - b**3*np.sqrt(pi)/2 + b**4 * G
    return 8 * b / (3 * np.sqrt(pi)) * J


one = np.ones_like(u)
r_per_rho = 4 / (3 * np.sqrt(pi))

# Closed form against direct energy integration
for r in (0.2, 0.75, 2.0, 5.0):
    top = quad(lambda x: x**1.5*np.exp(-x)/(1+r*np.sqrt(x)), 0, 60)[0]
    bottom = quad(lambda x: x**1.5*np.exp(-x), 0, 60)[0]
    assert abs(closed_ratio(r) - top / bottom) < 1e-7

# The alloy average that links r to rho
assert abs(avg(1 / u) - r_per_rho) < 1e-9

# Free flights ended by whichever of two independent clocks rings first;
# mobility from the correlation of initial velocity with displacement
r_mc = r_per_rho
count = 2000000
energy = rng.gamma(1.5, size=count)
corr = np.zeros(count)
for flight in range(3):
    t = np.minimum(rng.exponential(size=count),
                   rng.exponential(size=count) / (r_mc * np.sqrt(energy)))
    cosine = 1.0 if flight == 0 else rng.uniform(-1, 1, count)
    corr += 2 * energy * cosine * t / 3
mc_ratio = corr.mean()
assert abs(mc_ratio / closed_ratio(r_mc) - 1) < 0.01  # sampling noise
assert mc_ratio < 0.5 * 0.99                          # rule gives one half

# Inequality for many pairs of power laws, equality for equal laws
for p in (-3, -1, 0, 1, 2):
    for q in (-3, -1, 0, 1, 2):
        for strength in (0.2, 1.0, 5.0):
            gap = excess(u**float(p), strength * u**float(q))
            assert (abs(gap) < 1e-10) if p == q else (gap > 1e-4)

# Limits: a weak mechanism costs more than its own reciprocal mobility.
# In each case the weak/strong ratio of reciprocal mobilities equals small:
# weak alloy, neutral rate 1: alloy rate is small * <1/u> * u;
# weak neutral, alloy rate u: neutral rate is small / <1/u>.
small = 1e-3
weak_alloy = (1 / avg(1/(1 + small*r_per_rho*u)) - 1) / small
weak_neutral = (r_per_rho / avg(1/(u + small/r_per_rho)) - 1) / small
assert abs(weak_alloy - 32 / (9*pi)) < 3e-3
assert abs(weak_neutral - 3*pi / 8) < 5e-3

# Largest possible excess
best = minimize_scalar(lambda s: -excess(one, np.exp(s)*r_per_rho*u),
                       bounds=(-4, 4), method='bounded')
rho_best, excess_max = np.exp(best.x), -best.fun

# Degenerate band: the derivative of the Fermi function replaces exp(-x)
x_deg = np.linspace(1e-4, 70, 140001)
eta = 20.0
w_deg = x_deg**1.5 / np.cosh((x_deg - eta) / 2)**2
w_deg /= w_deg.sum()
tau_alloy_deg = 1 / np.sqrt(x_deg)
mean_alloy = np.sum(w_deg * tau_alloy_deg)
tau_neutral_deg = mean_alloy                 # equal separate mobilities
true_deg = np.sum(w_deg / (1/tau_alloy_deg + 1/tau_neutral_deg))
excess_deg = mean_alloy / 2 / true_deg - 1
assert 0 < excess_deg < 0.05 * excess_max

# Example parameters: rough values for Si-rich SiGe with phosphorus donors
T = 30.0
m_t, m_l, eps, valleys = 0.19, 0.92, 11.7, 6
x_ge, U_eV, lattice_A = 0.02, 0.7, 5.44
N_D, N_A, donor_eV = 2e16, 2e13, 0.045
Xi_eV, c_l = 9.0, 1.7e11
m_c = 3 / (2/m_t + 1/m_l)
m_d = (m_t**2 * m_l)**(1/3)
a_donor = eps / m_c
Ry_donor = m_c / (2 * eps**2)
site_volume = (lattice_A / bohr_A)**3 / 8


def dos(E):
    """States per volume and energy, one spin, one valley."""
    return m_d**1.5 * np.sqrt(E) / (np.sqrt(2) * pi**2)


# Density of states by counting plane waves in a box of unit side
n_l, n_t = np.arange(-70, 71), np.arange(-35, 36)
E_box = (2*pi)**2 / 2 * (n_l[:, None, None]**2 / m_l
                         + n_t[None, :, None]**2 / m_t
                         + n_t[None, None, :]**2 / m_t)
E0 = 7e4
counted = np.sum((E_box > 0.95*E0) & (E_box < 1.05*E0)) / (0.1*E0)
assert abs(counted / dos(E0) - 1) < 0.02

# Ellipsoidal valley: three-dimensional k sum, kT = 1
axes = []
for mass in (m_t, m_t, m_l):
    edge = np.linspace(-8, 8, 97) * np.sqrt(mass)
    axes.append((edge[1:] + edge[:-1]) / 2)
kx, ky, kz = np.meshgrid(*axes, indexing='ij')
E_k = kx**2/(2*m_t) + ky**2/(2*m_t) + kz**2/(2*m_l)
boltz = np.exp(-E_k)
v2 = ((kx/m_t)**2 + (ky/m_t)**2 + (kz/m_l)**2) / 3
mob_3d = np.sum(boltz * v2 / (1 + r_mc*np.sqrt(E_k))) / boltz.sum()
assert abs(mob_3d * m_c / closed_ratio(r_mc) - 1) < 2e-3

# Random occupation: fluctuation power is flat in wave vector
occupation = (rng.random((20000, 128)) < 0.1) - 0.1
power = np.mean(np.abs(np.fft.rfft(occupation, axis=1))**2, axis=0) / 128
assert np.max(np.abs(power[1:-1] / (0.1*0.9) - 1)) < 0.05


# Electron-hydrogen s-wave scattering in the static-exchange approximation.
# Returns k*sigma/a as a function of q = k*a (spin-averaged).
def make_solver(h, R=20.0):
    n = int(round(R / h)) - 1
    rad = h * np.arange(1, n + 1)
    P = 2 * rad * np.exp(-rad)
    PP = h * np.outer(P, P)
    exchange = PP / np.maximum.outer(rad, rad)
    base = np.diag(1/h**2 - (1 + 1/rad) * np.exp(-2*rad))
    base -= (np.eye(n, k=1) + np.eye(n, k=-1)) / (2*h**2)
    rhs = np.zeros(n)
    rhs[-1] = 1 / (2*h**2)
    back = int(round(1.6 / h))

    def k_sigma(q):
        total = 0.0
        for sign, share in ((1, 0.25), (-1, 0.75)):
            M = base - np.eye(n) * q*q/2
            M = M + sign * (exchange + (-0.5 - q*q/2) * PP)
            if sign < 0:
                M = M + PP    # removes the redundant bound-orbital part
            wave = np.linalg.solve(M, rhs)
            inner, r1 = wave[n - back], rad[n - back]
            num = inner*np.sin(q*R) - np.sin(q*r1)
            den = np.cos(q*r1) - inner*np.cos(q*R)
            total += share * num**2 / (num**2 + den**2)
        return 4 * pi * total / q
    return k_sigma


solver = make_solver(0.04)
q_grid = np.concatenate(([0.02], np.arange(0.05, 1.61, 0.05)))
C_grid = np.array([solver(q) for q in q_grid])
fine = make_solver(0.025)
assert abs(fine(0.3) / solver(0.3) - 1) < 0.02
q_show = np.array([0.02, 0.1, 0.2, 0.3, 0.4, 0.5])
C_show = np.interp(q_show, q_grid, C_grid)
assert np.all(np.abs(C_show[1:] / 20 - 1) < 0.25)
assert C_show[0] < 10      # constant rate fails at very low energy


def bh_rate(E, N_ion, screen2):
    """Brooks-Herring momentum relaxation rate; screen2 = length squared."""
    g = 8 * m_c * E * screen2
    return (pi * N_ion / (np.sqrt(2*m_c) * eps**2 * E**1.5)
            * (np.log1p(g) - g/(1 + g)))


def state(temp):
    """Carrier densities and the separate scattering rates on the nodes."""
    kT = kB_eV * temp / hartree_eV
    Nc = 2 * valleys * (m_d * kT / (2*pi))**1.5 / per_cm3
    s = Nc / 2 * np.exp(-donor_eV / (kB_eV * temp))
    B = N_A + s
    n = 2*s*(N_D - N_A) / (B + np.sqrt(B*B + 4*s*(N_D - N_A)))
    charged = n + N_A
    assert abs(n*charged / (N_D - charged) / s - 1) < 1e-6
    neutral = N_D - charged
    E = kT * u**2
    rate_N = 20 * a_donor * neutral * per_cm3 / m_c * one
    rate_A = (2*pi*valleys*site_volume*x_ge*(1 - x_ge)
              * (U_eV/hartree_eV)**2 * dos(E))
    n_eff = n + charged * (1 - charged / N_D)
    screen2 = eps * kT / (4*pi*n_eff*per_cm3)
    rate_I = bh_rate(E, (charged + N_A)*per_cm3, screen2)
    return dict(kT=kT, Nc=Nc, n=n, neutral=neutral, N=rate_N, A=rate_A,
                I=rate_I, screen2=screen2, ions=charged + N_A)


def mobility(rate):
    return avg(1 / rate) / m_c * mob_unit


S = state(T)
kT = S['kT']

# Brooks-Herring formula against angular integration of the Born amplitude
E1 = 1.5 * kT
k1 = np.sqrt(2*m_c*E1)
sigma = quad(lambda y: 2*pi*y*(2*m_c/eps/(2*k1*k1*y + 1/S['screen2']))**2,
             0, 2, points=[1e-3, 1e-2, 0.1], limit=200)[0]
born = S['ions']*per_cm3 * sigma * k1/m_c
assert abs(born / bh_rate(E1, S['ions']*per_cm3, S['screen2']) - 1) < 1e-5

mu_N, mu_A = mobility(S['N']), mobility(S['A'])
mu = mobility(S['N'] + S['A'])
mu_rule = 1 / (1/mu_N + 1/mu_A)
rho = mu_N / mu_A
assert abs(mu / mu_N / closed_ratio(rho*r_per_rho) - 1) < 1e-7
mu_A_apparent = 1 / (1/mu - 1/mu_N)
U_apparent = U_eV * np.sqrt(mu_A / mu_A_apparent)


def hall(rate):
    return avg(1/rate**2) / avg(1/rate)


hall_excess = (1/(1/hall(S['N']) + 1/hall(S['A']))
               / hall(S['N'] + S['A']) - 1)

# Effects outside the two-mechanism model, as rough estimates: rate_SE is
# s-wave only and for a single valley, not silicon's six; S['I'] is a Born
# rate, too high for slow electrons (ka < 1), so it overstates the excess.
E_nodes = kT * u**2
stiffness = c_l * bohr_m**3 / (hartree_eV * sc.e)
rate_ac = 2*pi*dos(E_nodes)*(Xi_eV/hartree_eV)**2 * kT / stiffness
assert abs(excess(S['A'], rate_ac)) < 1e-10
q_nodes = np.sqrt(E_nodes / Ry_donor)
C_nodes = np.interp(q_nodes, np.append(0, q_grid), np.append(0, C_grid))
rate_SE = S['N'] * C_nodes / 20
rate_N_heavy = S['N'] * (m_c / m_d)**2
mu_all = mobility(S['N'] + S['A'] + rate_ac + S['I'])
tau_mean = avg(1 / (S['N'] + S['A']))
kl = 2 * 1.5 * kT * tau_mean
mott = a_donor * (N_D * per_cm3)**(1/3)

print(f"Weak-alloy coefficient 32/(9 pi): {32/(9*pi):.4f}")
print(f"Weak-neutral coefficient 3 pi/8: {3*pi/8:.4f}")
print(f"Numerical limits: {weak_alloy:.4f}, {weak_neutral:.4f}")
print(f"mu/mu_N at rho=1, closed form: {closed_ratio(r_mc):.4f}")
print(f"mu/mu_N at rho=1, flight simulation: {mc_ratio:.4f}")
print(f"Excess at rho=1: {100*excess(one, r_mc*u):.2f} %")
print(f"Largest excess: {100*excess_max:.2f} % at rho = {rho_best:.2f}")
print(f"Degenerate excess (E_F = {eta:.0f} kT): {100*excess_deg:.3f} %")
for q, C in zip(q_show, C_show):
    print(f"Static exchange, ka = {q:.2f}: k sigma/a = {C:.1f}")
print(f"T = {T:.0f} K, kT = {kB_eV*T:.6f} eV")
print(f"Masses m_t, m_l: {m_t}, {m_l} electron masses")
print(f"Masses m_c, m_d: {m_c:.4f}, {m_d:.4f} electron masses")
print(f"Permittivity {eps}, final valleys {valleys}")
print(f"Ge fraction {x_ge}, alloy potential {U_eV} eV")
print(f"Lattice constant {lattice_A} angstrom")
print(f"Atomic volume {site_volume*bohr_A**3:.2f} angstrom^3")
print(f"Donors {N_D:.1e}, acceptors {N_A:.1e} cm^-3")
print(f"Donor binding energy {donor_eV} eV")
print(f"Hydrogenic radius {a_donor*bohr_A:.2f} angstrom")
print(f"Hydrogenic binding {Ry_donor*hartree_eV:.4f} eV")
print(f"ka at E = 1.5 kT: {np.sqrt(1.5*kT/Ry_donor):.3f}")
print(f"Neutral-limited mobility {mu_N:.0f} cm2/Vs")
print(f"Alloy-limited mobility {mu_A:.0f} cm2/Vs")
print(f"rho = {rho:.3f}, r = {rho*r_per_rho:.3f}")
print(f"True combined mobility {mu:.0f} cm2/Vs")
print(f"Matthiessen mobility {mu_rule:.0f} cm2/Vs")
print(f"Excess in the example {100*(mu_rule/mu-1):.2f} %")
print(f"Alloy mobility by subtraction {mu_A_apparent:.0f} cm2/Vs")
print(f"Alloy potential by subtraction {U_apparent:.3f} eV")
print(f"Excess for Hall mobilities {100*hall_excess:.2f} %")
print(f"Acoustic inputs: {Xi_eV} eV, {c_l:.1e} Pa")
print(f"Acoustic/alloy rate ratio {rate_ac[0]/S['A'][0]:.3f}")
print(f"Acoustic-limited mobility {mobility(rate_ac):.0f} cm2/Vs")
print(f"Mobility with acoustic and ionized too {mu_all:.0f} cm2/Vs")
print(f"Excess, acoustic added {100*excess(S['N'],S['A'],rate_ac):.2f} %")
ex4 = excess(S['N'], S['A'], rate_ac, S['I'])
print(f"Excess, acoustic and ionized added {100*ex4:.2f} %")
print(f"Static-exchange neutral mobility {mobility(rate_SE):.0f} cm2/Vs")
print(f"Excess, static-exchange rate {100*excess(rate_SE,S['A']):.2f} %")
print(f"Excess, donor mass m_d {100*excess(rate_N_heavy,S['A']):.2f} %")
ex_intra = excess(S['N'], S['A'] / valleys)
print(f"Excess, intravalley alloy only {100*ex_intra:.2f} %")
print(f"Degeneracy n/Nc = {S['n']/S['Nc']:.1e}")
print(f"Donor radius times N_D^(1/3) = {mott:.3f}")
print(f"Boltzmann parameter kl = {kl:.1f}")
for temp in (30.0, 77.0, 300.0):
    Z = state(temp)
    print(f"{temp:.0f} K: n = {Z['n']:.2e} cm^-3, neutral donors (no excited levels) "
          f"{100*Z['neutral']/N_D:.1f} %")
    print(f"  mu neutral, alloy, ionized: {mobility(Z['N']):.0f}, "
          f"{mobility(Z['A']):.0f}, {mobility(Z['I']):.0f} cm2/Vs")
print("all good")
```

It prints:

```
Weak-alloy coefficient 32/(9 pi): 1.1318
Weak-neutral coefficient 3 pi/8: 1.1781
Numerical limits: 1.1316, 1.1777
mu/mu_N at rho=1, closed form: 0.4832
mu/mu_N at rho=1, flight simulation: 0.4843
Excess at rho=1: 3.47 %
Largest excess: 3.48 % at rho = 1.13
Degenerate excess (E_F = 20 kT): 0.051 %
Static exchange, ka = 0.02: k sigma/a = 5.1
Static exchange, ka = 0.10: k sigma/a = 19.5
Static exchange, ka = 0.20: k sigma/a = 23.7
Static exchange, ka = 0.30: k sigma/a = 22.9
Static exchange, ka = 0.40: k sigma/a = 21.1
Static exchange, ka = 0.50: k sigma/a = 19.2
T = 30 K, kT = 0.002585 eV
Masses m_t, m_l: 0.19, 0.92 electron masses
Masses m_c, m_d: 0.2583, 0.3214 electron masses
Permittivity 11.7, final valleys 6
Ge fraction 0.02, alloy potential 0.7 eV
Lattice constant 5.44 angstrom
Atomic volume 20.12 angstrom^3
Donors 2.0e+16, acceptors 2.0e+13 cm^-3
Donor binding energy 0.045 eV
Hydrogenic radius 23.97 angstrom
Hydrogenic binding 0.0257 eV
ka at E = 1.5 kT: 0.389
Neutral-limited mobility 15870 cm2/Vs
Alloy-limited mobility 14660 cm2/Vs
rho = 1.082, r = 0.814
True combined mobility 7364 cm2/Vs
Matthiessen mobility 7621 cm2/Vs
Excess in the example 3.48 %
Alloy mobility by subtraction 13740 cm2/Vs
Alloy potential by subtraction 0.723 eV
Excess for Hall mobilities 8.69 %
Acoustic inputs: 9.0 eV, 1.7e+11 Pa
Acoustic/alloy rate ratio 0.170
Acoustic-limited mobility 86142 cm2/Vs
Mobility with acoustic and ionized too 6362 cm2/Vs
Excess, acoustic added 3.47 %
Excess, acoustic and ionized added 7.97 %
Static-exchange neutral mobility 16743 cm2/Vs
Excess, static-exchange rate 6.66 %
Excess, donor mass m_d 3.36 %
Excess, intravalley alloy only 1.71 %
Degeneracy n/Nc = 9.7e-06
Donor radius times N_D^(1/3) = 0.065
Boltzmann parameter kl = 12.7
30 K: n = 8.41e+12 cm^-3, neutral donors (no excited levels) 99.9 %
  mu neutral, alloy, ionized: 15870, 14660, 362646 cm2/Vs
77 K: n = 5.42e+15 cm^-3, neutral donors (no excited levels) 72.8 %
  mu neutral, alloy, ionized: 21765, 9151, 23779 cm2/Vs
300 K: n = 1.98e+16 cm^-3, neutral donors (no excited levels) 0.8 %
  mu neutral, alloy, ionized: 1940258, 4636, 35178 cm2/Vs
all good
```
